# Quasi-Fermi-level drop in a forward-biased Schottky contact

**Question**

I am working on a Schottky contact on n-type material at 300 K, with a forward bias of 0.30 V. Electrons first cross the depletion region by drift and diffusion, and then the metal collects them. The diffusion velocity $v_D$ is three times the collection velocity $v_R$.

I treated the two processes as resistances in series, proportional to $1/v_D$ and $1/v_R$. That puts one quarter of the bias, 75 mV, across the depletion region. The exercise instead asks me to show that only about 7 mV of the quasi-Fermi-level drop lies there and that the rest is at the interface. Where does my argument fail? And can I trust a figure as small as 7 mV in a real contact?

**Answer**

Your series argument holds for a difference of electron densities. The quasi-Fermi level depends on the logarithm of the density, and at 0.30 V that changes the split completely.

**Conventions and assumptions**

Let $x$ run from the metal ($x=0$) to the edge of the depletion region ($x=W$). Energies are measured from the metal Fermi level, and $J$ is positive when electrons flow towards the metal. Write

$$V_t=\frac{kT}{q},\qquad E=e^{V/V_t},\qquad r=\frac{v_D}{v_R}.$$

The electrons are non-degenerate with constant mobility $\mu$, the current is steady, and there is no recombination. The neutral bulk drops no voltage, so the electron quasi-Fermi level $E_F(x)$ equals $qV$ at $x=W$. Since $v_D$ depends on bias, $r=3$ refers to its value at 0.30 V.

The drop in question is not an electrostatic one. The bias reduces the band bending by 0.30 V, and that change does lie in the depletion region. The question is where $E_F$ descends from $qV$ to zero.

**Collection by the metal**

Let $n_m$ be the electron density at the interface and $n_0=N_ce^{-\phi_B/kT}$ its equilibrium value, with $N_c$ the effective density of states and $\phi_B$ the barrier. For a Maxwellian distribution, the flux towards the metal per unit density is

$$v_R=\sqrt{\frac{m}{2\pi kT}}\int_0^\infty u\,e^{-mu^2/2kT}\,du=\sqrt{\frac{m}{2\pi kT}}\,\frac{kT}{m}=\sqrt{\frac{kT}{2\pi m}} .$$

The metal sends electrons back at a rate that its own Fermi level fixes. At equilibrium the two fluxes cancel, so the return flux is $v_Rn_0$, and

$$J=qv_R(n_m-n_0).\tag{1}$$

**Transport through the depletion region**

Electrons move towards lower $E_F$. Because $E_F$ rises with $x$, the current towards the metal is

$$J=\mu n\frac{dE_F}{dx},\qquad n=N_ce^{(E_F-E_c)/kT}.$$

Use $e^{E_F/kT}\,dE_F/dx=kT\,d(e^{E_F/kT})/dx$ and move the band-edge factor to the left:

$$J\,e^{E_c(x)/kT}=\mu kT N_c\frac{d}{dx}e^{E_F/kT}.$$

The current is constant, so integration from $0$ to $W$ gives

$$J\int_0^W e^{E_c(x)/kT}dx=\mu kTN_c\left[E-e^{E_F(0)/kT}\right].$$

Multiply by $e^{-E_c(0)/kT}$, where $E_c(0)=\phi_B$. The right-hand bracket becomes a difference of interface densities. With $\mu kT=qD$, where $D$ is the diffusion coefficient,

$$J=qv_D(n_0E-n_m),\qquad \frac1{v_D}=\frac1D\int_0^W e^{[E_c(x)-E_c(0)]/kT}dx.\tag{2}$$

Here $n_0E$ is the density the interface would have if $E_F$ were flat all the way from the bulk.

For a parabolic barrier with band bending $V_b$ and $b=V_b/V_t$, set $s=1-x/W$. Then $E_c(x)-E_c(0)=-qV_b(1-s^2)$, and

$$\int_0^W e^{[E_c(x)-E_c(0)]/kT}dx=W\int_0^1e^{-b(1-s^2)}ds=\frac{W}{\sqrt b}F(\sqrt b),$$

where $F(y)=e^{-y^2}\int_0^ye^{t^2}dt$ is Dawson's function. Hence $v_D=D\sqrt b/[WF(\sqrt b)]$. For large $y$, $F(y)\approx1/(2y)$, so $v_D\approx2bD/W=\mu(2V_b/W)$: the mobility times the maximum field.

**The split of the bias**

Equations (1) and (2) describe the same current:

$$v_R(n_m-n_0)=v_D(n_0E-n_m).$$

Divide by $v_R$ and collect the terms in $n_m$:

$$(1+r)n_m=(1+rE)n_0,\qquad \frac{n_m}{n_0}=\frac{1+rE}{1+r}.$$

At the interface $n_m/n_0=e^{E_F(0)/kT}$, so the step down to the metal Fermi level is

$$V_{\rm int}=V_t\ln\frac{1+rE}{1+r}.$$

The remainder lies in the depletion region. Writing $V=V_t\ln E$,

$$V_{\rm dep}=V-V_{\rm int}=V_t\ln\frac{(1+r)E}{1+rE}=V_t\ln\frac{1+r}{r+1/E}.\tag{3}$$

At 300 K, $V_t=25.852$ mV and $E=1.096\times10^5$, so $1/E$ is negligible beside 3:

$$V_{\rm dep}=25.852\ {\rm mV}\times\ln\frac43=7.44\ {\rm mV},\qquad V_{\rm int}=300-7.44=292.56\ {\rm mV}.$$

**What went wrong with 75 mV**

Substituting $n_m$ into (2) gives

$$n_0E-n_m=\frac{n_0(E-1)}{1+r},\qquad J=qn_0(E-1)\frac{v_Rr}{1+r}.$$

One quarter of the total density difference $n_0(E-1)$ therefore does lie across the transport step, as in your series argument. The current is three quarters of its pure thermionic value. But lowering the interface density to three quarters of $n_0E$ costs only $V_t\ln(4/3)$ in quasi-Fermi level.

For $V\ll V_t$ the logarithm can be linearised. With $E\approx1+V/V_t$, $n_m/n_0\approx1+rV/[(1+r)V_t]$, so

$$V_{\rm int}\approx\frac{rV}{1+r},\qquad V_{\rm dep}\approx\frac{V}{1+r}.$$

With $r$ held at 3, that is your one quarter. For $rE\gg1$, equation (3) instead saturates at $V_t\ln(1+1/r)$: further bias at fixed $r$ goes to the interface step.

Slow transport changes the balance. An equal split requires $(1+r)E/(1+rE)=\sqrt E$, or $\sqrt E-1=r\sqrt E(\sqrt E-1)$, which gives $r=1/\sqrt E$. At 0.30 V this is about $1/331$, so diffusion must be some 300 times slower than collection before half the bias lies in the depletion region.

**A contact with these velocities**

Rough values for an oxidised noble metal on In$_2$O$_3$ are an effective mass of $0.2\,m_e$, relative permittivity 9, mobility 150 cm²/Vs and a barrier of 0.90 eV. They give $v_R=6.0\times10^6$ cm/s and $N_c=2.24\times10^{18}$ cm⁻³. Requiring $r=3$ at 0.30 V fixes the donor density at $N_d=7.4\times10^{16}$ cm⁻³. Then

$$V_b=\frac{\phi_B}{q}-V_t\ln\frac{N_c}{N_d}-V=0.900-0.088-0.300=0.512\ {\rm V}.$$

The depletion width is $W=\sqrt{2\varepsilon V_b/(qN_d)}=82.8$ nm, with $\varepsilon$ the permittivity, and the maximum field is $2V_b/W=0.124$ MV/cm. The Dawson formula gives $v_D=1.80\times10^7$ cm/s; mobility times maximum field is about 3% higher. These values use the depletion approximation. Keeping the free electrons at the depletion edge lowers the field and $v_D$ by about 3% ($r=2.92$, a drop of 7.6 mV), or raises the donor density needed for $r=3$ to $7.8\times10^{16}$ cm⁻³. The current density is $1.35\times10^{-4}$ A/cm².

The 7.4 mV is concentrated near the metal. There the barrier is nearly linear and falls by $kT$ over $L=2.1$ nm. Integrating the transport equation from 0 to $x$ instead of to $W$, and using (1) with $n_m\gg n_0$, gives

$$e^{[E_F(x)-E_F(0)]/kT}\approx1+\frac1r\left(1-e^{-x/L}\right).$$

Half of the drop requires the left side to equal $\sqrt{4/3}$, hence $x\approx0.62L=1.3$ nm. Numerical integration for the parabolic barrier gives 1.35 nm, and 4.8 nm for nine tenths of the drop.

**How far to trust 7 mV**

That short distance exposes a weakness. The mean free path is 4.1 nm, about twice $L$, so local drift and diffusion are not justified where most of the drop occurs.

A kinetic estimate avoids that assumption. Take the barrier shape at the given bias, and let $p$ be the probability that an electron entering from the metal reaches the bulk without first returning. If the Fermi levels on both sides of this fixed barrier were equal, detailed balance would make the fluxes in the two directions equal, each $pv_Rn_0$. Raising the bulk Fermi level by $qV$ multiplies the flux from the bulk by $E$, so $J=pqv_Rn_0(E-1)$. The model above has $p=r/(1+r)=0.75$, and for $E\gg1$ the equivalent drop is $V_t\ln(1/p)$.

I simulated electrons in a linear barrier with a constant scattering rate, each collision restoring a Maxwellian, and with the same $r=3$. The result is $p=0.843$, or an equivalent drop of 4.4 mV. This figure measures the loss of current, not the interface density. For $E\gg1$ almost only electrons moving towards the metal are present at $x=0$, at most half a Maxwellian, so $n_m\le n_0E/2$. A quasi-Fermi level defined from the density therefore drops by at least $V_t\ln2=18$ mV; in this model $n_m=0.40\,n_0E$, which gives 23 mV. The two definitions differ because the metal absorbs the arriving electrons and returns almost none, so the distribution at the interface is far from a full Maxwellian. Slower diffusion does not remove this difference. For $r\approx0.125$ the simulation gives $p=0.115\pm0.002$ and the drift-diffusion formula 0.111, so the two approaches nearly agree on the current there, but not on the interface density.

Two other neglected effects can raise the drift-diffusion value of the drop, each taken alone:

- **Image force.** With the static permittivity, it lowers the barrier by 44 meV and rounds its top. The rounding reduces $r$ to 1.97 and raises the drop to 10.6 mV. With the optical permittivity of about 4 in the image term, these become 66 meV, 1.75 and 11.7 mV.
- **Tunnelling.** A WKB estimate for a sharp barrier multiplies the collection rate by about 3. Treating this as a larger $v_R$ makes $r\approx1$ and the drop about 18 mV. This is crude. WKB takes transmission to be complete at and above the barrier top, so it omits the reflection of electron waves there, which can cancel much of the gain. Tunnelling electrons also bypass part of the transport region.

Degeneracy shifts the bulk Fermi level by only 0.3 meV, and 10 µm of neutral bulk drops less than $10^{-4}$ mV. The bias dependence of $v_D$ matters if you compare biases: in this contact $r$ is 3.8 at zero bias.

For a real In$_2$O$_3$ contact, then, 7.4 mV is the answer of the idealised model, not a prediction to the millivolt. The donor density was chosen to give $r=3$, not taken from a measured sample. Real contacts also break the assumption of a sharp barrier without tunnelling. Within drift-diffusion, the image force alone raises the drop by about 40%, but that percentage is itself uncertain because the rounded top, 4.6 nm wide within $kT$ of its maximum, spans only about one mean free path. The net effect of tunnelling and reflection is not settled by the WKB estimate. I have not calculated the effects in combination. Taken separately, the estimates give 4 to 18 mV, or about 1.5 to 6% of the bias, with the upper end resting on WKB without reflection and the lower end defined through the current; the kinetic model gives 23 mV if the drop is defined through the interface density. In each estimate the interface step still takes more than 90% of it. The numerical output lists most of the values behind these estimates.

## Computed values

```
Temperature: 300 K; thermal voltage: 25.852 mV
Forward bias: 0.30 V; exp(V/Vt): 1.0959e+05
Effective mass: 0.20 m_e; permittivity: 9.0
Mobility: 150 cm2/Vs; barrier: 0.90 eV
Band density of states Nc: 2.244e+18 cm^-3
Donor density solved for: 7.423e+16 cm^-3
Band bending at bias: 0.5119 V; divided by Vt: 19.80
Depletion width: 82.8 nm
Maximum field: 0.1236 MV/cm
Collection velocity: 6.015e+06 cm/s
Diffusion velocity: 1.805e+07 cm/s; ratio: 3.000
Mobility times maximum field: 1.854e+07 cm/s
Equilibrium interface density n0: 1.705e+03 cm^-3
Interface density over n0, from ODE: 8.2194e+04
Depletion drop, formula: 7.437 mV
Depletion drop, from ODE: 7.437 mV
Vt*ln(4/3): 7.437 mV
Interface drop, from ODE: 292.56 mV
Depletion share of bias: 2.48 %
Depletion share at vanishing bias, ratio 3: 0.2500
Largest formula-ODE difference, 9 cases: 1.0e-08 mV
Half of depletion drop within: 1.35 nm
Nine tenths of depletion drop within: 4.83 nm
Current density: 1.351e-04 A/cm2
Pure thermionic current density: 1.801e-04 A/cm2
Current over pure thermionic current: 0.7500
Neglected effects, each taken alone:
Mean free path: 4.10 nm
Distance for barrier fall of kT: 2.09 nm
Diffusive check, simulated escape: 0.1152
Diffusive check, model escape: 0.1114
Kinetic escape probability: 0.8431 +- 0.0006
Kinetic operational drop: 4.41 mV
Image-force barrier lowering: 44.2 meV
Barrier-top distance from metal: 1.82 nm
Velocity ratio with image force: 1.972
Depletion drop with image force: 10.60 mV
Tunnelling gain of collection, WKB: 3.05
Depletion drop with tunnelling gain: 18.14 mV
Degeneracy shift of bulk Fermi level: 0.302 meV
Velocity ratio at zero bias: 3.818
Drop over 10 um of neutral bulk: 7.6e-05 mV
```
